# Ritz and harmonic extraction of an interior eigenvector from a nearby plane: verification in Python

```python
"""Ritz versus harmonic extraction of the interior eigenvector e2 of
A = diag(-1, 0, 1) from a plane S = span{e2 + alpha w, u + beta w}, where
u = (e1 + e3)/sqrt2 and w = (e3 - e1)/sqrt2.
Result under test: with alpha = eps sin(2 phi), beta = -eps cos(2 phi) the
upper Ritz vector tends to cos(phi) e2 + sin(phi) u for any chosen phi, while
the harmonic vector for a small nonzero target tau obeys
  tan^2 angle(x, e2) <= alpha^2 / ((1+alpha^2)(1-|tau|)(1-|theta|)),
theta being the harmonic value nearest tau. All quantities are dimensionless.
"""
import numpy as np
from scipy.linalg import eigh

A = np.diag([-1.0, 0.0, 1.0])
I3 = np.eye(3)
e2 = I3[:, 1]
u = np.array([1.0, 0.0, 1.0]) / np.sqrt(2)
w = np.array([-1.0, 0.0, 1.0]) / np.sqrt(2)


def plane(alpha, beta):
    """Orthonormal basis of the perturbed plane."""
    return np.linalg.qr(np.column_stack([e2 + alpha * w, u + beta * w]))[0]


def ritz(Q):
    values, Y = np.linalg.eigh(Q.T @ A @ Q)
    return values, Q @ Y


def harmonic(Q, tau):
    """Harmonic pairs, the one nearest the target first."""
    B = A - tau * I3
    mu, Y = eigh(Q.T @ B @ Q, Q.T @ B @ B @ Q)
    order = np.argsort(-np.abs(mu))
    X = Q @ Y[:, order]
    return tau + 1 / mu[order], X / np.linalg.norm(X, axis=0)


def tan_e2(x):
    return np.hypot(x[0], x[2]) / abs(x[1])


def angle_deg(x):
    return np.degrees(np.arctan2(np.hypot(x[0], x[2]), abs(x[1])))


def residual(x):
    """Residual norm with the Rayleigh quotient of the unit vector x."""
    return np.linalg.norm(A @ x - (x @ A @ x) * x)


def tan_bound(alpha, tau, theta):
    return np.sqrt(alpha**2 / ((1 + alpha**2) * (1 - abs(tau))
                               * (1 - abs(theta))))


# Unperturbed plane: the projected matrix vanishes
Q0 = plane(0.0, 0.0)
H0_norm = np.linalg.norm(Q0.T @ A @ Q0)
assert H0_norm < 1e-14

# Any mixing angle is reached by arbitrarily small perturbations
for eps in (1e-1, 1e-2, 1e-3):
    for phi in np.radians(np.arange(0, 91, 5)):
        a, b = eps * np.sin(2 * phi), -eps * np.cos(2 * phi)
        Q = plane(a, b)
        values, X = ritz(Q)
        root = np.sqrt(b**2 + a**2 * (1 + eps**2))
        formula = np.array([b - root, b + root]) / (1 + eps**2)
        assert np.allclose(values, formula, atol=1e-13)
        x = X[:, 1]
        mix = np.arctan2(u @ x, e2 @ x)
        assert abs(np.sin(2 * (mix - phi))) <= eps**2 + 1e-11
        assert abs(residual(x) - np.sin(phi)) < 4 * eps
        distance = np.linalg.norm(e2 - Q @ (Q.T @ e2))
        assert abs(distance - abs(a) / np.sqrt(1 + a*a + b*b)) < 1e-13

# Harmonic identity and bounds on random planes and targets
rng = np.random.default_rng(7)
tested = 0
worst_ratio = 0.0
for _ in range(3000):
    a, b = rng.uniform(-0.05, 0.05, 2)
    tau = rng.choice([-1, 1]) * 10**rng.uniform(-2, -0.5)
    if 2 * abs(tau) + a**2 / abs(tau) >= 1:
        continue
    tested += 1
    Q = plane(a, b)
    thetas, X = harmonic(Q, tau)
    theta, x = thetas[0], X[:, 0]
    # second road: ordinary Ritz values of the inverse on (A - tau) S
    B = A - tau * I3
    Z = np.linalg.qr(B @ Q)[0]
    inverse_ritz = np.linalg.eigvalsh(Z.T @ np.linalg.inv(B) @ Z)
    assert np.allclose(np.sort(1 / (thetas - tau)), inverse_ritz,
                       rtol=1e-8, atol=1e-8)
    r = np.array([x[0], 0.0, x[2]])
    rho = (r @ A @ r) / (r @ r)
    identity = -tau * theta / (1 - (tau + theta) * rho + tau * theta)
    assert abs(tan_e2(x)**2 - identity) < 1e-10
    assert tau * theta < 1e-12
    assert abs(theta) <= a**2 / (abs(tau) * (1 + a**2)) + 1e-11
    bound = tan_bound(a, tau, theta)
    assert tan_e2(x) <= bound + 1e-10
    assert abs(x @ A @ x) <= np.sin(np.arctan(tan_e2(x)))**2 + 1e-12
    worst_ratio = max(worst_ratio, tan_e2(x) / bound)
assert tested > 1000

# Leading-order harmonic vector and value at fixed target
for eps in (1e-2, 1e-3):
    for phi in np.radians([15, 30, 45, 60, 75]):
        for tau in (0.1, -0.2):
            a, b = eps * np.sin(2 * phi), -eps * np.cos(2 * phi)
            thetas, X = harmonic(plane(a, b), tau)
            x = X[:, 0]
            eta = (u @ x) / (e2 @ x)
            assert abs(eta - a * tau) < 5 * eps**2
            lead = -a**2 * (1 - tau**2) / tau
            assert abs(thetas[0] - lead) < 5 * eps**3 / abs(tau)

# Target exactly zero, alpha nonzero: values +1 and -1, both vectors near e2
for a, b in ((0.01, 0.0), (0.02, -0.01), (-0.03, 0.02)):
    thetas, X = harmonic(plane(a, b), 0.0)
    assert np.allclose(np.sort(thetas), [-1, 1], atol=1e-8)
    for theta, x in zip(thetas, X.T):
        sign = np.sign(theta)
        assert abs((u @ x) / (e2 @ x) - sign * a / (1 - sign * b)) < 1e-8

# Worked example
eps, tau = 0.01, 0.1
print("All values dimensionless unless marked deg")
print(f"perturbation eps = {eps}, target tau = {tau}")
print(f"unperturbed plane: norm of projected A = {H0_norm:.1e}")
thetas, X = harmonic(Q0, tau)
assert abs(thetas[0]) < 1e-12 and abs(thetas[1] + 1 / tau) < 1e-10
assert angle_deg(X[:, 0]) < 1e-8
print(f"unperturbed plane: harmonic values {abs(thetas[0]):.6f}, "
      f"{thetas[1]:.6f}")
print(f"unperturbed plane: harmonic angle to e2 = "
      f"{angle_deg(X[:, 0]):.6f} deg")
for degrees in (15, 45, 75):
    phi = np.radians(degrees)
    a, b = eps * np.sin(2 * phi), -eps * np.cos(2 * phi)
    Q = plane(a, b)
    values, R = ritz(Q)
    thetas, X = harmonic(Q, tau)
    x = X[:, 0]
    best = np.degrees(np.arcsin(np.linalg.norm(e2 - Q @ (Q.T @ e2))))
    limit = np.degrees(np.arctan(tan_bound(a, tau, thetas[0])))
    print(f"phi = {degrees} deg: alpha = {a:.6f}, beta = {b:.6f}")
    print(f"  angle of e2 to plane = {best:.5f} deg")
    print(f"  Ritz values lower, upper = {values[0]:.6f}, {values[1]:.6f}")
    print(f"  Ritz angles to e2 lower, upper = {angle_deg(R[:, 0]):.4f}, "
          f"{angle_deg(R[:, 1]):.4f} deg")
    print(f"  Ritz residuals lower, upper = {residual(R[:, 0]):.5f}, "
          f"{residual(R[:, 1]):.5f}")
    print(f"  harmonic values near, far = {thetas[0]:.4e}, {thetas[1]:.4f}")
    print(f"  harmonic angle to e2, its bound = {angle_deg(x):.5f}, "
          f"{limit:.5f} deg")
    print(f"  harmonic Rayleigh quotient = {x @ A @ x:.3e}, "
          f"residual = {residual(x):.6f}")

print("Target scan at phi = 45 deg (alpha = eps, beta = 0)")
Q = plane(eps, 0.0)
for t in (0.001, 0.01, 0.1, 0.3, -0.1):
    thetas, X = harmonic(Q, t)
    print(f"  tau = {t}: harmonic value = {thetas[0]:.4e}, "
          f"angle to e2 = {angle_deg(X[:, 0]):.5f} deg")
thetas, X = harmonic(Q, 0.0)
order = np.argsort(thetas)
print(f"  tau = 0: harmonic values = {thetas[order[0]]:.6f}, "
      f"{thetas[order[1]]:.6f}")
print(f"  tau = 0: angles to e2 = {angle_deg(X[:, order[0]]):.5f}, "
      f"{angle_deg(X[:, order[1]]):.5f} deg")
print(f"random planes tested = {tested}, "
      f"largest tangent/bound = {worst_ratio:.4f}")
print("PASS")
```

It prints:

```
All values dimensionless unless marked deg
perturbation eps = 0.01, target tau = 0.1
unperturbed plane: norm of projected A = 2.2e-17
unperturbed plane: harmonic values 0.000000, -10.000000
unperturbed plane: harmonic angle to e2 = 0.000000 deg
phi = 15 deg: alpha = 0.005000, beta = -0.008660
  angle of e2 to plane = 0.28647 deg
  Ritz values lower, upper = -0.018659, 0.001340
  Ritz angles to e2 lower, upper = 75.0021, 15.0008 deg
  Ritz residuals lower, upper = 0.96575, 0.25883
  harmonic values near, far = -2.4706e-04, -8.5563
  harmonic angle to e2, its bound = 0.28788, 0.30201 deg
  harmonic Rayleigh quotient = 5.406e-06, residual = 0.005024
phi = 45 deg: alpha = 0.010000, beta = -0.000000
  angle of e2 to plane = 0.57294 deg
  Ritz values lower, upper = -0.010000, 0.010000
  Ritz angles to e2 lower, upper = 45.0029, 45.0029 deg
  Ritz residuals lower, upper = 0.70707, 0.70707
  harmonic values near, far = -9.9010e-04, -10.0990
  harmonic angle to e2, its bound = 0.57574, 0.60420 deg
  harmonic Rayleigh quotient = 1.980e-05, residual = 0.010048
phi = 75 deg: alpha = 0.005000, beta = 0.008660
  angle of e2 to plane = 0.28647 deg
  Ritz values lower, upper = -0.001340, 0.018659
  Ritz angles to e2 lower, upper = 15.0008, 75.0021 deg
  Ritz residuals lower, upper = 0.25883, 0.96575
  harmonic values near, far = -2.4792e-04, -12.1098
  harmonic angle to e2, its bound = 0.28789, 0.30201 deg
  harmonic Rayleigh quotient = 4.566e-06, residual = 0.005025
Target scan at phi = 45 deg (alpha = eps, beta = 0)
  tau = 0.001: harmonic value = -9.9029e-02, angle to e2 = 0.57569 deg
  tau = 0.01: harmonic value = -9.9990e-03, angle to e2 = 0.57294 deg
  tau = 0.1: harmonic value = -9.9010e-04, angle to e2 = 0.57574 deg
  tau = 0.3: harmonic value = -3.0336e-04, angle to e2 = 0.59812 deg
  tau = -0.1: harmonic value = 9.9010e-04, angle to e2 = 0.57574 deg
  tau = 0: harmonic values = -1.000000, 1.000000
  tau = 0: angles to e2 = 0.81023, 0.81023 deg
random planes tested = 3000, largest tangent/bound = 0.9946
PASS
```
